**Spin-orbit averaging and the smoothness of group trends**

For removal of an electron from closed $np^6$, the program forms $I_{\rm av}=I_{3/2}+(I_{1/2}-I_{3/2})/3$, where $I_j$ is the energy to leave a hole in $np_j$. Roughness is the largest absolute second difference down a group, $\zeta$ is the spin-orbit constant and $F^2$ the quadrupole Slater integral. The levels come from spherical, unpolarised Dirac-Kohn-Sham calculations in the local density approximation. The program asserts agreement with the hydrogenic fine structure, a closed-form Hartree potential and full diagonalisation of the $p^4$ and $p^5$ configurations. It also asserts the linear splitting and quadratic mean shift in Rn, the agreement of transition-state and total-energy differences for Ar and Rn within 0.005 hartree, and the greater roughness of the averaged noble-gas series. The output shows that removing the spin-orbit shift found within a fixed configuration makes both ionisation series rougher. The affinity series becomes slightly smoother, by a margin too small to be secure at this level of theory.

## Numerical check

```python
"""Does j-averaging smooth the group trends of ionisation energies and affinities?

Result under test: for removal of an electron from closed np^6,
    I_av = I_3/2 + (I_1/2 - I_3/2)/3
has no first-order spin-orbit part. This does NOT guarantee a smoother trend:
the noble-gas trend becomes rougher. Halogen trends are evaluated as well.

I_j: removal energy of np_j; zeta: spin-orbit constant; F2: Slater integral.
Roughness: largest absolute second difference down the group.
Theory: spherical unpolarised Dirac-Kohn-Sham LDA, half-electron transition state.
All energies are in hartree unless a printed label says eV.
"""
from functools import lru_cache
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants, fine_structure

C = 1.0 / fine_structure
EV = physical_constants["Hartree energy in eV"][0]
STEP = 0.05
r = np.exp(np.arange(np.log(1e-7), np.log(45.0), STEP))
dr = STEP * r
FUNCTIONS = (29, 29, 20, 18)


def coulomb_kernel(k):
    """Radial multipole kernel; the diagonal term corrects the kink at r=r'."""
    low, high = np.minimum.outer(r, r), np.maximum.outer(r, r)
    kernel = low**k / high**(k + 1) * dr[None, :]
    kernel[np.diag_indices(len(r))] -= STEP**2 * (2 * k + 1) / 12
    return kernel


K0, K2 = coulomb_kernel(0), coulomb_kernel(2)


@lru_cache(None)
def radial_basis(l):
    """Orthonormal Gaussian combinations that diagonalise the kinetic energy."""
    a = 0.02 * 2.2**np.arange(FUNCTIONS[l])
    p = r[:, None]**(l + 1) * np.exp(-a * r[:, None]**2)
    p /= np.sqrt(dr @ p**2)
    dp = ((l + 1) / r[:, None] - 2 * a * r[:, None]) * p
    radial, angular = dp - p / r[:, None], p / r[:, None]
    overlap = p.T @ (dr[:, None] * p)
    kinetic = 0.5 * (radial.T @ (dr[:, None] * radial)
                     + l * (l + 1) * angular.T @ (dr[:, None] * angular))
    t, x = eigh(kinetic, overlap)
    return p @ x, dp @ x, t


@lru_cache(None)
def channel(l, label):
    """Label: 'nr', spin-free 'sf', or the Dirac quantum number kappa."""
    f, df, t = radial_basis(l)
    over_r = f / r[:, None]
    if label == "nr":
        small = []
    elif label == "sf":
        small = [df - over_r]
        if l:
            small.append(np.sqrt(l * (l + 1)) * over_r)
    else:
        small = [df + label * over_r]
    return f, [g / np.sqrt(2 * t) for g in small], t


def hamiltonian(l, label, potential):
    f, small, t = channel(l, label)
    weight = (dr * potential)[:, None]
    upper = f.T @ (weight * f)
    if label == "nr":
        return upper + np.diag(t)
    lower = sum(g.T @ (weight * g) for g in small) - 2 * C**2 * np.eye(len(t))
    coupling = np.diag(C * np.sqrt(2 * t))
    return np.block([[upper, coupling], [coupling, lower]])


def bound_states(l, label, potential, count):
    f, small, t = channel(l, label)
    energy, vector = np.linalg.eigh(hamiltonian(l, label, potential))
    n = len(t)
    first = 0 if label == "nr" else n
    vector = vector[:, first:first + count]
    density = (f @ vector[:n])**2
    for g in small:
        density += (g @ vector[n:])**2
    return energy[first:first + count], density


def local_xc(n):
    """Energy per electron and potential: local exchange, Perdew-Wang correlation."""
    n = np.maximum(n, 1e-60)
    ex = -0.75 * (3 * n / np.pi)**(1 / 3)
    rs = (3 / (4 * np.pi * n))**(1 / 3)
    q = np.sqrt(rs)
    a, a1 = 0.0310907, 0.21370
    b1, b2, b3, b4 = 7.5957, 3.5876, 1.6382, 0.49294
    den = 2 * a * (b1 * q + b2 * rs + b3 * rs * q + b4 * rs**2)
    dden = 2 * a * (b1 / (2 * q) + b2 + 1.5 * b3 * q + 2 * b4 * rs)
    log = np.log1p(1 / den)
    ec = -2 * a * (1 + a1 * rs) * log
    dec = -2 * a * a1 * log + 2 * a * (1 + a1 * rs) * dden / (den**2 + den)
    return ex + ec, 4 * ex / 3 + ec - rs * dec / 3


def scf(z, shells, kind, holes, start=None):
    """Self-consistent atom; holes removes electrons from the outer p shell."""
    channels = []
    for l, count in enumerate(shells):
        if not count:
            continue
        if kind == "dirac":
            for kappa in ([-1] if l == 0 else [l, -l - 1]):
                channels.append((l, kappa, count, 2 * abs(kappa)))
        else:
            channels.append((l, kind, count, 4 * l + 2))
    if start is None:
        x = r * z**(1 / 3) / 0.885
        u = (z - 1) * (1 - 1 / (1 + 0.6 * x)**2) / r
    else:
        u = start.copy()
    inputs, residuals = [], []
    for _ in range(120):
        rho, band = np.zeros_like(r), 0.0
        outer_energy, outer_density = {}, {}
        for l, label, count, capacity in channels:
            energy, density = bound_states(l, label, u - z / r, count)
            occupation = np.full(count, float(capacity))
            if l == 1:
                occupation[-1] -= holes.get(label, 0.0)
                outer_energy[label] = energy[-1]
                outer_density[label] = density[:, -1]
            rho += density @ occupation
            band += energy @ occupation
        hartree = K0 @ rho
        exc, vxc = local_xc(rho / (4 * np.pi * r**2))
        residual = hartree + vxc - u
        if np.sqrt(dr @ residual**2) < 1e-5:
            total = band + dr @ (rho * (0.5 * hartree + exc - u))
            return dict(e=outer_energy, density=outer_density, u=u, total=total)
        inputs, residuals = (inputs + [u])[-8:], (residuals + [residual])[-8:]
        new = u + 0.5 * residual
        if len(inputs) > 1:
            du, dres = np.diff(inputs, axis=0).T, np.diff(residuals, axis=0).T
            root = np.sqrt(dr)
            mix = np.linalg.lstsq(root[:, None] * dres, root * residual,
                                  rcond=1e-10)[0]
            new -= (du + 0.5 * dres) @ mix
        u = new
    raise AssertionError("self-consistency not reached for Z=%s, %s" % (z, kind))


def p4_ground(zeta, f2):
    """Lowest J=2 level relative to the p^4 barycentre."""
    f = f2 / 25
    return -zeta / 4 - np.sqrt((3 * f + zeta / 4)**2 + zeta**2 / 2)


def fock_operators():
    """p-shell spin-orbit and quadrupole Coulomb operators in Fock space."""
    lower, parity = np.array([[0, 1], [0, 0]]), np.diag([1, -1])
    ann = []
    for mode in range(6):
        op = np.eye(1)
        for site in range(6):
            op = np.kron(op, parity if site < mode else
                         lower if site == mode else np.eye(2))
        ann.append(op)
    epsilon = np.zeros((3, 3, 3))
    for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
        epsilon[i, j, k], epsilon[i, k, j] = 1, -1
    pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
    one = sum(np.kron(-1j * epsilon[k], pauli[k] / 2) for k in range(3))
    so = sum(one[a, b] * ann[a].T @ ann[b] for a in range(6) for b in range(6))
    d = np.eye(3)
    tensor = (np.einsum("ij,ab->ijab", d, d) + np.einsum("ia,jb->ijab", d, d)
              + np.einsum("ib,ja->ijab", d, d)) / 5
    integral = (1.5 * np.einsum("ijab,klab->ijkl", tensor, tensor)
                - 0.5 * np.einsum("ij,kl->ijkl", d, d))
    e = [[sum(ann[2*i+s].T @ ann[2*j+s] for s in range(2)) for j in range(3)]
         for i in range(3)]
    coulomb = np.zeros((64, 64))
    for i, j, k, l in np.ndindex(3, 3, 3, 3):
        coulomb += 0.5 * integral[i, j, k, l] * (e[i][j] @ e[k][l]
                                                 - (j == k) * e[i][l])
    number = np.rint(np.diag(sum(a.T @ a for a in ann))).astype(int)
    return so, coulomb, number


# Hartree potential against the closed form for a hydrogen 1s density
exact_hartree = 1 / r - np.exp(-2 * r) * (1 + 1 / r)
assert np.max(abs(K0 @ (4 * r**2 * np.exp(-2 * r)) - exact_hartree)) < 1e-6

# Dirac solver against the hydrogenic fine structure; tolerance allows for
# Gaussian representation of the singular point-nucleus solution
hydrogenic = {}
for kappa in (1, -2):
    value = bound_states(1, kappa, -86 / r, 1)[0][0]
    gamma = np.sqrt(kappa**2 - (86 / C)**2)
    formula = C**2 * (1 / np.sqrt(1 + (86 / C / (2 - abs(kappa) + gamma))**2) - 1)
    hydrogenic[kappa] = abs(value / formula - 1)
    assert hydrogenic[kappa] < 1e-3

# Multiplet formulas against diagonalisation over all determinants
so, coulomb, number = fock_operators()
p4, p5 = np.flatnonzero(number == 4), np.flatnonzero(number == 5)
for zeta, f2 in ((0.003, 0.25), (0.06, 0.20), (0.30, 0.10)):
    h = zeta * so + f2 * coulomb
    levels = np.linalg.eigvalsh(h[np.ix_(p4, p4)])
    assert abs(levels[0] - levels.mean() - p4_ground(zeta, f2)) < 1e-10
    bare = np.linalg.eigvalsh(f2 * coulomb[np.ix_(p4, p4)])
    assert abs(levels.mean() - bare.mean()) < 1e-10
    assert abs(bare[0] - bare.mean() + 3 * f2 / 25) < 1e-10
    levels = np.linalg.eigvalsh(h[np.ix_(p5, p5)])
    assert np.allclose(levels - levels.mean(), [-zeta/2]*4 + [zeta]*2, atol=1e-10)

shell_rows = ((3, 2), (4, 3, 1), (5, 4, 2), (6, 5, 3, 1))
groups = {"noble": (("Ar", 18), ("Kr", 36), ("Xe", 54), ("Rn", 86)),
          "halogen": (("Cl", 17), ("Br", 35), ("I", 53), ("At", 85))}
data, starts = {}, {}
for group, atoms in groups.items():
    rows = []
    for (name, z), shells in zip(atoms, shell_rows):
        outer = scf(z, shells, "dirac", {-2: 0.5})
        inner = scf(z, shells, "dirac", {1: 0.5}, outer["u"])
        spin_free = scf(z, shells, "sf", {"sf": 0.5}, outer["u"])
        nonrel = scf(z, shells, "nr", {"nr": 0.5}, outer["u"])
        i32, i12 = -outer["e"][-2], -inner["e"][1]
        average = (4 * i32 + 2 * i12) / 6
        isf, inr = -spin_free["e"]["sf"], -nonrel["e"]["nr"]
        assert i32 > 0 and i12 > i32
        assert abs(average - isf) < 0.35 * (i12 - i32) / 3
        rows.append((i32, i12, average, isf, inr))
        starts[name] = spin_free["u"]
    data[group] = np.array(rows)

# Scaling test: at fixed potential, splitting is linear and mean shift quadratic
potential = starts["Rn"] - 86 / r
h_sf = hamiltonian(1, "sf", potential)
h_j = {kappa: hamiltonian(1, kappa, potential) for kappa in (1, -2)}
index = len(radial_basis(1)[2]) + 4
free_energy = np.linalg.eigvalsh(h_sf)[index]
splits, shifts = [], []
for strength in (0.10, 0.05):
    e12, e32 = (np.linalg.eigvalsh(h_sf + strength * (h_j[k] - h_sf))[index]
                for k in (1, -2))
    splits.append(e32 - e12)
    shifts.append((2 * e12 + 4 * e32) / 6 - free_energy)
split_ratio, shift_ratio = splits[0] / splits[1], shifts[0] / shifts[1]
assert abs(split_ratio - 2) < 0.1
assert abs(shift_ratio - 4) < 0.6

# Transition state against differences of separately converged total energies
delta_scf = {}
for position, (name, z) in ((0, ("Ar", 18)), (3, ("Rn", 86))):
    neutral = scf(z, shell_rows[position], "dirac", {}, starts[name])
    cation = scf(z, shell_rows[position], "dirac", {-2: 1.0}, starts[name])
    delta_scf[name] = cation["total"] - neutral["total"]
    # midpoint integration leaves a third-derivative error
    assert abs(delta_scf[name] - data["noble"][position, 0]) < 0.005

# Halogen ionisation from p^5 to p^4, including the multiplet energy
ionisation = []
for (name, z), shells in zip(groups["halogen"], shell_rows):
    atom = scf(z, shells, "dirac", {1: 0.5, -2: 1.0}, starts[name])
    e12, e32 = atom["e"][1], atom["e"][-2]
    zeta = 2 * (e32 - e12) / 3
    density = (2 * atom["density"][1] + 4 * atom["density"][-2]) / 6
    f2 = dr @ (density * (K2 @ density))
    barycentre = -(2 * e12 + 4 * e32) / 6
    observed = barycentre + p4_ground(zeta, f2) + zeta / 2
    ionisation.append((observed, barycentre - 3 * f2 / 25, zeta, f2))
ionisation = np.array(ionisation)

# Remove the 4f shell and its nuclear charge together, without relativity
without_f = {}
for name, z in (("Rn", 72), ("At", 71)):
    model = scf(z, (6, 5, 3), "nr", {"nr": 0.5})
    without_f[name] = -model["e"]["nr"]
assert data["noble"][3, 4] > without_f["Rn"]


def bends(values):
    return np.diff(values, 2)


def roughness(values):
    return np.max(abs(bends(values)))


noble = data["noble"]
assert roughness(noble[:, 2]) > roughness(noble[:, 0])
assert bends(noble[:, 4])[1] > 0.5 * bends(noble[:, 2])[1] > 0

print("Energies in hartree unless marked eV")
print("Removal from np^6: noble-gas IE, halogen EA")
for group, atoms in groups.items():
    for (name, z), (i32, i12, average, isf, inr) in zip(atoms, data[group]):
        print(f"{name}: I3/2={i32:.5f} I1/2={i12:.5f} split={i12-i32:.5f}")
        print(f"  average={average:.5f} spin-free={isf:.5f} nonrel={inr:.5f}")
print("Halogen IE: observed-type / spin-orbit removed")
for (name, z), (observed, removed, zeta, f2) in zip(groups["halogen"], ionisation):
    print(f"{name}: {observed:.5f} / {removed:.5f}; zeta={zeta:.5f} F2={f2:.5f}")
print("Second differences (rows 3-4-5, rows 4-5-6), hartree")
series = (("noble IE", noble[:, 0], noble[:, 2]),
          ("halogen EA", data["halogen"][:, 0], data["halogen"][:, 2]),
          ("halogen IE", ionisation[:, 0], ionisation[:, 1]))
for label, before, after in series:
    a, b = bends(before), bends(after)
    print(f"{label} before: {a[0]:+.5f}, {a[1]:+.5f}")
    print(f"{label} after: {b[0]:+.5f}, {b[1]:+.5f}")
    verdict = "smoother" if roughness(after) < roughness(before) else "rougher"
    print(f"  roughness {roughness(before)*EV:.3f} -> "
          f"{roughness(after)*EV:.3f} eV: {verdict}")
for group in groups:
    for label, column in (("spin-free", 3), ("nonrel", 4)):
        a = bends(data[group][:, column])
        print(f"{group} np^6 {label} bends: {a[0]:+.5f}, {a[1]:+.5f}")
for name, group in (("Rn", "noble"), ("At", "halogen")):
    values = data[group][:, 4].copy()
    values[3] = without_f[name]
    print(f"{name} nonrel, no 4f: I={without_f[name]:.5f}, "
          f"last bend={bends(values)[1]:+.5f}")
for name in delta_scf:
    print(f"{name} total-energy difference to p3/2 hole: {delta_scf[name]:.5f}")
print(f"Rn halved coupling: split ratio={split_ratio:.3f}, "
      f"mean-shift ratio={shift_ratio:.3f}")
print(f"Hydrogenic Z=86 largest relative error: {max(hydrogenic.values()):.1e}")
for name, group in (("Rn IE", "noble"), ("At EA", "halogen")):
    print(f"{name}: {data[group][3,0]*EV:.3f} eV; average "
          f"{data[group][3,2]*EV:.3f} eV")
print("success")
```

Printed output:

```
Energies in hartree unless marked eV
Removal from np^6: noble-gas IE, halogen EA
Ar: I3/2=0.58878 I1/2=0.59623 split=0.00745
  average=0.59127 spin-free=0.59125 nonrel=0.59186
Kr: I3/2=0.51975 I1/2=0.54677 split=0.02702
  average=0.52876 spin-free=0.52851 nonrel=0.52925
Xe: I3/2=0.44896 I1/2=0.50123 split=0.05227
  average=0.46638 spin-free=0.46533 nonrel=0.46582
Rn: I3/2=0.39812 I1/2=0.54655 split=0.14843
  average=0.44759 spin-free=0.43904 nonrel=0.43800
Cl: I3/2=0.14475 I1/2=0.14941 split=0.00466
  average=0.14630 spin-free=0.14629 nonrel=0.14678
Br: I3/2=0.13183 I1/2=0.15056 split=0.01873
  average=0.13807 spin-free=0.13783 nonrel=0.13919
I: I3/2=0.11791 I1/2=0.15587 split=0.03796
  average=0.13056 spin-free=0.12951 nonrel=0.13185
At: I3/2=0.09454 I1/2=0.20596 split=0.11142
  average=0.13168 spin-free=0.12293 nonrel=0.12774
Halogen IE: observed-type / spin-orbit removed
Cl: 0.48029 / 0.48038; zeta=0.00334 F2=0.25419
Br: 0.43599 / 0.43741; zeta=0.01341 F2=0.23049
I: 0.38519 / 0.39064; zeta=0.02704 F2=0.20067
At: 0.34905 / 0.37666; zeta=0.07886 F2=0.18992
Second differences (rows 3-4-5, rows 4-5-6), hartree
noble IE before: -0.00176, +0.01995
noble IE after: +0.00013, +0.04359
  roughness 0.543 -> 1.186 eV: rougher
halogen EA before: -0.00099, -0.00945
halogen EA after: +0.00073, +0.00862
  roughness 0.257 -> 0.235 eV: smoother
halogen IE before: -0.00650, +0.01466
halogen IE after: -0.00380, +0.03279
  roughness 0.399 -> 0.892 eV: rougher
noble np^6 spin-free bends: -0.00045, +0.03688
noble np^6 nonrel bends: -0.00082, +0.03561
halogen np^6 spin-free bends: +0.00014, +0.00174
halogen np^6 nonrel bends: +0.00024, +0.00324
Rn nonrel, no 4f: I=0.41158, last bend=+0.00919
At nonrel, no 4f: I=0.12376, last bend=-0.00074
Ar total-energy difference to p3/2 hole: 0.59128
Rn total-energy difference to p3/2 hole: 0.39951
Rn halved coupling: split ratio=2.009, mean-shift ratio=4.018
Hydrogenic Z=86 largest relative error: 4.9e-06
Rn IE: 10.833 eV; average 12.180 eV
At EA: 2.573 eV; average 3.583 eV
success
```
